# A special quasirandom supercell for monolayer Mo0.5W0.5S2: test program

```python
# Result under test: a 48-metal-site special quasirandom cell of 1H Mo0.5W0.5S2,
# found by swap annealing, has smaller errors in the targeted pair and triplet correlations than
# random cells of the same size, shape and composition.
# Spin +1 = Mo, -1 = W. The correlation of a cluster class is the mean spin
# product over its clusters; its target in the random alloy is zero.
# Lattice coordinates (i, j) refer to two vectors of length a at 60 degrees.
# A cell (length, rows, shift) has periods (length, 0) and (shift, rows).
# The metal triangle (0,0),(1,0),(0,1) surrounds a sulfur column.
from itertools import combinations
from math import comb, sqrt
import numpy as np
from scipy.constants import k as boltzmann, e as charge

TARGETS = {
    "pair a": [(0, 0), (1, 0)],
    "pair sqrt3 a": [(0, 0), (1, 1)],
    "pair 2a": [(0, 0), (2, 0)],
    "pair sqrt7 a": [(0, 0), (2, 1)],
    "triangle a, round S": [(0, 0), (1, 0), (0, 1)],
    "triangle a, round hollow": [(0, 0), (1, 0), (1, -1)],
    "bent a,a,sqrt3 a": [(0, 0), (1, 0), (-1, 1)],
    "triangle sqrt3 a": [(0, 0), (1, 1), (-1, 2)],
}
HELD_OUT = {
    "pair 3a": [(0, 0), (3, 0)],
    "straight a,a,2a": [(0, 0), (1, 0), (2, 0)],
    "right-angled, first": [(0, 0), (2, 0), (1, 1)],
    "right-angled, second": [(0, 0), (-2, 0), (-1, -1)],
    "triangle 2a, first": [(0, 0), (2, 0), (0, 2)],
    "triangle 2a, second": [(0, 0), (2, 0), (2, -2)],
}
CLASSES = {**TARGETS, **HELD_OUT}


def translate_to_origin(points):
    points = sorted(points)
    i0, j0 = points[0]
    return tuple((i - i0, j - j0) for i, j in points)


def orbit(points):
    """Distinct shapes under threefold rotations and the mirrors of the 1H layer."""
    shapes = set()
    for _ in range(3):
        points = [(-i - j, i) for i, j in points]
        shapes.add(translate_to_origin(points))
        shapes.add(translate_to_origin([(j, i) for i, j in points]))
    return sorted(shapes)


def site(cell, i, j):
    length, rows, shift = cell
    wraps, row = divmod(j, rows)
    return row * length + (i - wraps * shift) % length


def cluster_table(cell, points):
    length, rows, _ = cell
    return np.array([[site(cell, i + di, j + dj) for di, dj in shape]
                     for shape in orbit(points)
                     for j in range(rows) for i in range(length)])


def correlation(spins, table):
    """Spins have sites on the first axis and, optionally, samples on the second."""
    product = spins[table[:, 0]]
    for column in table.T[1:]:
        product = product * spins[column]
    return product.sum(axis=0, dtype=np.int64) / len(table)


def all_half_filled(n):
    chosen = np.array(list(combinations(range(n), n // 2)))
    spins = -np.ones((len(chosen), n), dtype=np.int8)
    np.put_along_axis(spins, chosen, 1, axis=1)
    return np.ascontiguousarray(spins.T)


def mean_square_formula(table, n):
    """Mean squared correlation over all half-filled cells, from cluster overlaps."""
    order = table.shape[1]
    incidence = np.zeros((len(table), n))
    for column in table.T:
        incidence[np.arange(len(table)), column] = 1
    shared = np.rint(incidence @ incidence.T).astype(int)
    product_mean = np.array([(-1) ** m * comb(n // 2, m) / comb(n, 2 * m)
                             for m in range(order + 1)])
    return product_mean[order - shared].mean()


def anneal(tables, n, rng, restarts, steps):
    padded = np.vstack([np.pad(t, ((0, 0), (0, 3 - t.shape[1])),
                               constant_values=n) for t in tables])
    first, second, third = [np.ascontiguousarray(c) for c in padded.T]
    sizes = np.array([len(t) for t in tables])
    starts = np.concatenate(([0], np.cumsum(sizes)[:-1]))

    def error(s):
        values = np.add.reduceat(s[first] * s[second] * s[third], starts) / sizes
        return float(values @ values)

    best, best_spins, trials = np.inf, None, 0
    temperatures = np.geomspace(0.05, 0.001, steps)
    for _ in range(restarts):
        order = rng.permutation(n)
        up, down = order[:n // 2].tolist(), order[n // 2:].tolist()
        spins = np.ones(n + 1)  # the extra entry stays 1 and pads the pairs
        spins[down] = -1
        current = error(spins)
        picks = rng.integers(n // 2, size=(steps, 2)).tolist()
        allowed_rise = (temperatures * rng.exponential(size=steps)).tolist()
        for (p, q), allowed in zip(picks, allowed_rise):
            i, j = up[p], down[q]
            spins[i], spins[j] = -1, 1
            trial = error(spins)
            trials += 1
            if trial - current < allowed:
                up[p], down[q] = j, i
                current = trial
                if current < best:
                    best, best_spins = current, spins[:n].astype(np.int8)
                    if best < 1e-12:
                        return best, best_spins, trials
            else:
                spins[i], spins[j] = 1, -1
    return best, best_spins, trials


rng = np.random.default_rng(2024)

# The listed triplets are all those with sides up to 2a, each in one class only.
def norm2(i, j):
    return i * i + i * j + j * j

disk = [(i, j) for i in range(-3, 4) for j in range(-3, 4) if 0 < norm2(i, j) <= 4]
every_triplet = {translate_to_origin([(0, 0), u, v]) for u, v in combinations(disk, 2)
                 if norm2(u[0] - v[0], u[1] - v[1]) <= 4}
listed = [s for pts in CLASSES.values() if len(pts) == 3 for s in orbit(pts)]
assert len(listed) == len(set(listed)) and set(listed) == every_triplet

# Enumerated small cells: size rule, random-cell moments, and the optimiser.
zero_counts = {}
for small_cell in ((6, 2, 2), (4, 4, 0)):
    n_small = small_cell[0] * small_cell[1]
    configs = all_half_filled(n_small)
    pair = correlation(configs, cluster_table(small_cell, TARGETS["pair a"]))
    trip = correlation(configs, cluster_table(small_cell, TARGETS["triangle a, round S"]))
    zero_counts[n_small] = (configs.shape[1], int(np.sum(pair == 0)),
                            int(np.sum((pair == 0) & (trip == 0))))
assert zero_counts[12][2] == 0 and zero_counts[16][2] > 0
small_tables = [cluster_table((4, 4, 0), p) for p in TARGETS.values()]
small_values = np.array([correlation(configs, t) for t in small_tables])
for values, table in zip(small_values, small_tables):
    assert abs(np.mean(values ** 2) - mean_square_formula(table, 16)) < 1e-12
    expected_mean = -1 / 15 if table.shape[1] == 2 else 0
    assert abs(values.mean() - expected_mean) < 1e-12
enumerated_best = np.min(np.sum(small_values ** 2, axis=0))
annealed_small = anneal(small_tables, 16, rng, 20, 1500)[0]
assert abs(annealed_small - enumerated_best) < 1e-12

# The 48-site quasirandom cell and the random cells.
cell = (12, 4, 4)
n = cell[0] * cell[1]
tables = {name: cluster_table(cell, pts) for name, pts in CLASSES.items()}
sqs_error, sqs, trials = anneal([tables[c] for c in TARGETS], n, rng, 12, 20000)
assert sqs.sum() == 0
samples = 20000
half = np.repeat(np.array([1, -1], dtype=np.int8), n // 2)
random_cells = np.ascontiguousarray(rng.permuted(np.tile(half, (samples, 1)), axis=1).T)
sqs_corr = {c: float(correlation(sqs, t)) for c, t in tables.items()}
random_corr = {c: correlation(random_cells, t) for c, t in tables.items()}
formula_square = {c: mean_square_formula(t, n) for c, t in tables.items()}
for name, values in random_corr.items():
    assert abs(np.mean(values ** 2) / formula_square[name] - 1) < 0.08
    expected_mean = -1 / (n - 1) if len(CLASSES[name]) == 2 else 0
    assert abs(values.mean() - expected_mean) < 5 * values.std() / sqrt(samples)
random_error = sum(random_corr[c] ** 2 for c in TARGETS)
random_held = sum(random_corr[c] ** 2 for c in HELD_OUT)
sqs_held = sum(sqs_corr[c] ** 2 for c in HELD_OUT)
assert abs(sqs_error - sum(sqs_corr[c] ** 2 for c in TARGETS)) < 1e-12
assert sqs_error <= random_error.min()

# Independent geometry: Cartesian distances including periodic images.
basis = np.array([[1, 0], [0.5, sqrt(3) / 2]])
coords = np.array([(i, j) for j in range(cell[1]) for i in range(cell[0])])
metal = coords @ basis
images = np.array([(p * cell[0] + q * cell[2], q * cell[1])
                   for p in range(-2, 3) for q in range(-2, 3)]) @ basis
sulfur = metal + (basis[0] + basis[1]) / 3

def squared_distances(origins):
    gap = metal[None, None] + images[:, None, None] - origins[None, :, None]
    return np.sum(gap ** 2, axis=-1)

metal_d2 = squared_distances(metal)
sulfur_bonds = (np.abs(squared_distances(sulfur) - 1 / 3) < 1e-6).sum(axis=0)
assert np.all(sulfur_bonds.sum(axis=1) == 3)
outer = metal_d2.min(axis=0) > 7.001
outer_count = int(outer[0].sum())
shells = {"pair a": 1, "pair sqrt3 a": 3, "pair 2a": 4, "pair sqrt7 a": 7}

def environments(spins):
    return np.bincount(sulfur_bonds @ (spins == 1).astype(int), minlength=4)

def outer_mean(spins):
    return np.outer(spins, spins)[outer].mean()

for spins in (sqs, random_cells[:, 0], random_cells[:, 1]):
    corr = {c: correlation(spins, tables[c]) for c in TARGETS}
    weighted = 0
    for name, d2 in shells.items():
        neighbours = (np.abs(metal_d2 - d2) < 1e-6).sum(axis=0)
        coordination = neighbours[0].sum()
        direct = spins.astype(float) @ neighbours @ spins / neighbours.sum()
        assert abs(direct - corr[name]) < 1e-12
        weighted += coordination * corr[name]
    assert abs(outer_mean(spins) + (1 + weighted) / outer_count) < 1e-12
    p2, p3 = corr["pair a"], corr["triangle a, round S"]
    predicted = n / 8 * np.array([1 + 3 * p2 - p3, 3 * (1 - p2 + p3),
                                  3 * (1 - p2 - p3), 1 + 3 * p2 + p3])
    assert np.allclose(environments(spins), predicted, atol=1e-9)

# Largest correlation at any single displacement, which reveals hidden order.
moved = np.array([[site(cell, i + di, j + dj) for i, j in coords]
                  for di, dj in coords[1:]])

def strongest(spins):
    return np.abs((spins[moved] * spins).mean(axis=1)).max()

random_strongest = np.mean([strongest(random_cells[:, s]) for s in range(500)])

# Effects left out of the ideal random alloy.
lattice_nm, other_lattice_nm = 0.316, 0.315
coupling_meV, growth_K, vacancies_cm2 = 2.0, 1000.0, 1e13
thermal_meV = 1000 * boltzmann * growth_K / charge
ratio = coupling_meV / thermal_meV
nn, bonds = random_corr["pair a"], len(tables["pair a"])
weights = np.exp(-ratio * bonds * nn)
reweighted_shift = np.sum(weights * nn) / weights.sum() - nn.mean()
nn_variance = formula_square["pair a"] - 1 / (n - 1) ** 2
linear_shift = -ratio * bonds * nn_variance
assert abs(reweighted_shift - linear_shift) < 0.15 * abs(linear_shift)
composition_sd = 0.5 / sqrt(n)
open_patches = (rng.random((samples, n)) < 0.5).mean(axis=1)
assert abs(open_patches.std() / composition_sd - 1) < 0.04
area_nm2 = n * lattice_nm ** 2 * sqrt(3) / 2
edge = np.sqrt(np.sum(images ** 2, axis=1))
edge = edge[edge > 0].min()

print(f"Metal sites {n}, S atoms {2 * n}, random cells drawn {samples}")
print(f"Cell edge {edge:.4f} a = {edge * lattice_nm:.3f} nm; area {area_nm2:.3f} nm^2")
for size, (total, pair_zero, both_zero) in zero_counts.items():
    print(f"{size}-site cells of one shape: {total} in all, {pair_zero} with zero nn pair,"
          f" {both_zero} also with zero S triangle")
print(f"16-site minimum Q for that shape: enumerated {enumerated_best:.6f}, annealed {annealed_small:.6f}")
print("SQS map, i = 0..11 along each row (M = Mo, W = W):")
for row in range(cell[1]):
    letters = "".join("M" if s == 1 else "W" for s in sqs[row * 12:(row + 1) * 12])
    print(f"  j = {row}: {letters}")
print(f"Annealing trials used: {trials}")
print("Class | clusters per site | SQS value | random rms: formula, sampled")
for name, table in tables.items():
    tag = "target" if name in TARGETS else "held out"
    print(f"  {name} ({tag}) | {len(table) // n} | {sqs_corr[name]:+.4f} |"
          f" {sqrt(formula_square[name]):.4f}, {sqrt(np.mean(random_corr[name] ** 2)):.4f}")
print(f"Target Q of SQS: {sqs_error:.6f}")
print(f"Target Q of random cells: formula mean"
      f" {sum(formula_square[c] for c in TARGETS):.5f}, sampled mean {random_error.mean():.5f}")
print(f"Target Q of random cells: median {np.median(random_error):.5f},"
      f" best {random_error.min():.5f}")
print(f"Random cells with target Q no larger than SQS: {np.sum(random_error <= sqs_error + 1e-12)}")
print(f"Held-out Q: SQS {sqs_held:.5f}, random mean {random_held.mean():.5f},"
      f" random median {np.median(random_held):.5f}")
print(f"Share of random cells with smaller held-out Q: {100 * np.mean(random_held < sqs_held):.1f} %")
print(f"Mean nn pair of random cells: formula {-1 / (n - 1):.5f}, sampled {nn.mean():.5f}")
print(f"Standard deviation of nn pair, random cells: {sqrt(nn_variance):.4f}")
print(f"S columns with 0,1,2,3 Mo neighbours, SQS: {environments(sqs).tolist()}")
print(f"Same, first random cell: {environments(random_cells[:, 0]).tolist()}")
print(f"Mean pair correlation over the {outer_count} outer displacements, SQS: {outer_mean(sqs):.5f}")
print(f"Largest single-displacement |C|: SQS {strongest(sqs):.4f},"
      f" mean of 500 random cells {random_strongest:.4f}")
print(f"Ordering: J {coupling_meV:.1f} meV, T {growth_K:.0f} K, kT {thermal_meV:.2f} meV,"
      f" J/kT {ratio:.4f}")
print(f"Ordering shift of nn pair: first order {linear_shift:.4f}, reweighted {reweighted_shift:.4f}")
print(f"Composition standard deviation of an open {n}-site patch: {composition_sd:.4f}")
print(f"Rough lattice constants {lattice_nm}, {other_lattice_nm} nm; misfit"
      f" {100 * (lattice_nm / other_lattice_nm - 1):.1f} %")
print(f"S vacancies per cell at {vacancies_cm2:.0e} cm^-2: {vacancies_cm2 * area_nm2 * 1e-14:.2f}")
print("every check passed")
```

It prints:

```
Metal sites 48, S atoms 96, random cells drawn 20000
Cell edge 6.9282 a = 2.189 nm; area 4.151 nm^2
12-site cells of one shape: 924 in all, 336 with zero nn pair, 0 also with zero S triangle
16-site cells of one shape: 12870 in all, 2448 with zero nn pair, 1872 also with zero S triangle
16-site minimum Q for that shape: enumerated 0.048611, annealed 0.048611
SQS map, i = 0..11 along each row (M = Mo, W = W):
  j = 0: MWMWMMWMWMWW
  j = 1: WWMWWMWMMMWW
  j = 2: MMMMWWWMMWWW
  j = 3: WMMMMWMWMMWW
Annealing trials used: 39015
Class | clusters per site | SQS value | random rms: formula, sampled
  pair a (target) | 3 | +0.0000 | 0.0823, 0.0824
  pair sqrt3 a (target) | 3 | +0.0000 | 0.0823, 0.0830
  pair 2a (target) | 3 | +0.0000 | 0.0823, 0.0825
  pair sqrt7 a (target) | 6 | +0.0000 | 0.0561, 0.0561
  triangle a, round S (target) | 1 | +0.0000 | 0.1445, 0.1444
  triangle a, round hollow (target) | 1 | +0.0000 | 0.1445, 0.1451
  bent a,a,sqrt3 a (target) | 6 | +0.0000 | 0.0548, 0.0542
  triangle sqrt3 a (target) | 2 | +0.0000 | 0.0987, 0.0985
  pair 3a (held out) | 3 | -0.0833 | 0.0823, 0.0822
  straight a,a,2a (held out) | 3 | +0.0000 | 0.0819, 0.0816
  right-angled, first (held out) | 6 | -0.0556 | 0.0578, 0.0577
  right-angled, second (held out) | 6 | -0.0278 | 0.0578, 0.0581
  triangle 2a, first (held out) | 1 | +0.0000 | 0.1445, 0.1448
  triangle 2a, second (held out) | 1 | -0.1667 | 0.1445, 0.1449
Target Q of SQS: 0.000000
Target Q of random cells: formula mean 0.07796, sampled mean 0.07816
Target Q of random cells: median 0.06809, best 0.00077
Random cells with target Q no larger than SQS: 0
Held-out Q: SQS 0.03858, random mean 0.06210, random median 0.04861
Share of random cells with smaller held-out Q: 37.7 %
Mean nn pair of random cells: formula -0.02128, sampled -0.02073
Standard deviation of nn pair, random cells: 0.0795
S columns with 0,1,2,3 Mo neighbours, SQS: [6, 18, 18, 6]
Same, first random cell: [3, 21, 21, 3]
Mean pair correlation over the 17 outer displacements, SQS: -0.05882
Largest single-displacement |C|: SQS 0.3333, mean of 500 random cells 0.3445
Ordering: J 2.0 meV, T 1000 K, kT 86.17 meV, J/kT 0.0232
Ordering shift of nn pair: first order -0.0211, reweighted -0.0204
Composition standard deviation of an open 48-site patch: 0.0722
Rough lattice constants 0.316, 0.315 nm; misfit 0.3 %
S vacancies per cell at 1e+13 cm^-2: 0.42
every check passed
```
